**Poisson layer heights and the decay of a substrate Auger signal**

Without interlayer transport, the substrate signal relative to the clean surface is S = exp[−θ(1 − a)], where θ is the deposited amount in full layers and a is the transmission of one layer. The program asserts the finite-lattice formula by enumerating every deposition sequence on a small lattice, and the Poisson law by solving the rate equations with a matrix exponential and by depositing atoms on a million columns. Linear programming confirms, for five deposits, that layer-by-layer growth gives the lowest signal at a given mean height. For rough parameters of Fe on Ag(100) at five layers, with an inelastic mean free path of 0.8 nm used as the attenuation length, the output gives S = 0.441 for random stacking and 0.409 for a flat film. Sliding of atoms to fourfold sites lowers the random value to 0.412, close to the flat film. Ray tracing at 42° gives about 0.32, where the column formula predicts 0.343. The program also prints an upper estimate of primary-beam loss and the number of thermal hops that an atom would make at 100 K and 300 K during the deposition of one layer if it stayed isolated. At 300 K atoms bind to other atoms after far fewer hops than this.

## Verification by program

```python
"""Random deposition without interlayer transport: Poisson heights and Auger decay.

Result under test: S = <a**h> = exp(-theta*(1-a)).
theta : deposited amount in full layers (atoms per column)
h     : number of film layers on a column
a     : fraction of substrate Auger electrons transmitted by one layer
S     : substrate signal divided by its clean-surface value
Flat (layer-by-layer) growth and several neglected effects are compared with it.
Material parameters are rough values for Fe on cooled Ag(100). The attenuation
length atten_nm is set to a typical inelastic mean free path; elastic scattering,
ignored here, would make it shorter.
"""
import itertools
import math
import random
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.linalg import expm
from scipy.optimize import linprog

layer_nm = 0.143
atten_nm = 0.8
short_atten_nm = 0.4
column_nm = 0.287
theta_max = 5
angle_deg = 42.0
primary_atten_nm = 3.5
barrier_eV = 0.45
attempt_per_s = 1e13
layer_time_s = 60.0
a = math.exp(-layer_nm / atten_nm)


def random_signal(theta, trans):
    return math.exp(-theta * (1 - trans))


def flat_signal(theta, trans):
    full = math.floor(theta)
    return trans**full * (1 - (theta - full) * (1 - trans))


def poisson(n, theta):
    return math.exp(-theta) * theta**n / math.factorial(n)


# Exact enumeration of every deposition sequence on a small lattice
sites, atoms = 3, 5
total = 0.0
for sequence in itertools.product(range(sites), repeat=atoms):
    total += sum(a**sequence.count(s) for s in range(sites)) / sites
enumerated = total / sites**atoms
assert abs(enumerated - (1 - (1 - a) / sites)**atoms) < 1e-12

# Leading finite-lattice correction to the logarithm of the signal
big = 1000
log_finite = theta_max * big * math.log1p(-(1 - a) / big)
scaled = -big * (log_finite + theta_max * (1 - a))
assert abs(scaled / (theta_max * (1 - a)**2 / 2) - 1) < 1e-3

# Rate equations dP_n/dtheta = P_(n-1) - P_n solved by matrix exponential
size = 60
levels = np.arange(size)
generator = -np.eye(size) + np.eye(size, k=-1)


def evolved(theta):
    return expm(theta * generator)[:, 0]


for theta in (0.4, 1.0, 2.7, 5.0):
    prob = evolved(theta)
    assert max(abs(prob[n] - poisson(n, theta)) for n in range(size)) < 1e-10
    assert abs(prob @ levels - theta) < 1e-9
    assert abs(prob @ levels**2 - theta**2 - theta) < 1e-8
    for trans in (0.2, 0.6, a):
        assert abs(prob @ trans**levels - random_signal(theta, trans)) < 1e-10
small = 1e-4
initial_slope = (evolved(small) @ a**levels - 1) / small
assert abs(initial_slope + (1 - a)) < 1e-5

# Direct deposition of atoms on a million columns
rng = np.random.default_rng(7)
columns = 10**6
heights = np.bincount(rng.integers(0, columns, theta_max * columns),
                      minlength=columns)
simulated = np.mean(a**heights)
assert abs(simulated - random_signal(theta_max, a)) < 1e-3
fractions = np.bincount(heights, minlength=size) / columns
assert max(abs(fractions[n] - poisson(n, theta_max)) for n in range(20)) < 3e-3

# Lowest signal of any height distribution with given mean: linear programme
for theta in (0.3, 1.0, 1.6, 3.5, 4.2):
    best = linprog(a**np.arange(31), A_eq=np.vstack([np.ones(31), np.arange(31)]),
                   b_eq=[1, theta], bounds=(0, None), method="highs")
    assert best.success
    assert abs(best.fun - flat_signal(theta, a)) < 1e-6
    assert random_signal(theta, a) > best.fun

# Weak-attenuation limit of the contrast between the two modes
weak = 0.99
contrast = math.log((evolved(3.0) @ weak**levels) / weak**3)
assert abs(contrast / (3 * (1 - weak)**2 / 2) - 1) < 0.01

# Apparent attenuation length if the random film is taken for a flat one
final_prob = evolved(theta_max)
apparent_nm = -theta_max * layer_nm / math.log(final_prob @ a**levels)
assert abs(apparent_nm - layer_nm / (1 - a)) < 1e-8

# Signal from layer coverages c_n = P(h >= n), checked on the Poisson film
coverage = np.array([final_prob[n:].sum() for n in range(1, size)])
order = np.arange(1, size)


def signal_from_coverage(cover, trans):
    n = np.arange(1, len(cover) + 1)
    return 1 - (1 - trans) * np.sum(cover * trans**(n - 1))


assert abs(signal_from_coverage(coverage, a) - random_signal(theta_max, a)) < 1e-10


def funnel_coverages(theta, side, seed):
    """Deposition on a (100) lattice; atoms slide down to four-fold support.

    The two checkerboard sublattices carry even and odd layers.
    """
    draw = random.Random(seed)
    top = [0 if (i + j) % 2 == 0 else -1 for i in range(side) for j in range(side)]
    near = [(((i + 1) % side) * side + j, ((i - 1) % side) * side + j,
             i * side + (j + 1) % side, i * side + (j - 1) % side)
            for i in range(side) for j in range(side)]
    per_layer = side * side // 2
    for _ in range(theta * per_layer):
        place = int(draw.random() * side * side)
        while True:
            lower = [q for q in near[place] if top[q] < top[place]]
            if not lower:
                break
            place = lower[int(draw.random() * len(lower))]
        top[place] += 2
    top = np.array(top)
    return np.array([np.sum((top >= n) & ((top - n) % 2 == 0)) / per_layer
                     for n in range(1, 31)])


funnel = funnel_coverages(theta_max, 120, 11)
assert abs(funnel.sum() - theta_max) < 1e-10
assert np.all(np.diff(funnel) <= 0)
funnel_var = np.sum((2 * np.arange(1, 31) - 1) * funnel) - theta_max**2
funnel_signal = signal_from_coverage(funnel, a)
assert flat_signal(theta_max, a) < funnel_signal < random_signal(theta_max, a)
assert funnel_var < theta_max / 2

# Oblique rays through independent Poisson columns, azimuth along a row;
# the occupation of each layer is sampled at its mid-height
angle = math.radians(angle_deg)
a_oblique = math.exp(-layer_nm / (atten_nm * math.cos(angle)))
rays, top_level = 200000, 25
n_columns = int(top_level * layer_nm * math.tan(angle) / column_nm) + 2
ray_heights = rng.poisson(theta_max, (rays, n_columns))
start = rng.random(rays)
crossed = np.zeros(rays)
for n in range(1, top_level + 1):
    shift = (n - 0.5) * layer_nm * math.tan(angle) / column_nm
    index = np.floor(start + shift).astype(int)
    crossed += ray_heights[np.arange(rays), index] >= n
oblique_traced = np.mean(a_oblique**crossed)
oblique_column = random_signal(theta_max, a_oblique)
oblique_bound = np.prod(1 - (1 - a_oblique) * coverage)
assert oblique_bound < oblique_traced < oblique_column

# Upper estimate of primary-beam loss, and thermal hops of an atom
# that stays isolated while one layer is deposited
a_with_primary = a * math.exp(-layer_nm / primary_atten_nm)
primary_signal = random_signal(theta_max, a_with_primary)


def hops(temperature):
    kT_eV = Boltzmann * temperature / elementary_charge
    return attempt_per_s * layer_time_s * math.exp(-barrier_eV / kT_eV)


assert hops(100.0) < 1e-3 and hops(300.0) > 1e3

S_random = random_signal(theta_max, a)
S_flat = flat_signal(theta_max, a)
print(f"layer spacing d = {layer_nm:.3f} nm")
print(f"attenuation length = {atten_nm:.2f} nm")
print(f"single-layer transmission a = {a:.4f}")
print(f"loss per layer 1-a = {1 - a:.4f}")
print(f"-ln a = {-math.log(a):.4f}")
print("theta (layers), S random, S flat, bare fraction:")
for theta in (0.5, 1, 2, 3, 4, 5):
    print(f"  {theta:.1f}  {random_signal(theta, a):.4f}  "
          f"{flat_signal(theta, a):.4f}  {poisson(0, theta):.4f}")
print(f"simulated S, 10^6 columns, theta=5: {simulated:.4f}")
print(f"enumerated S, 3 columns, 5 atoms: {enumerated:.6f}")
print(f"ln(S random/S flat), theta=5: {math.log(S_random / S_flat):.4f}")
print(f"leading estimate theta(1-a)^2/2: {theta_max * (1 - a)**2 / 2:.4f}")
print(f"apparent attenuation length = {apparent_nm:.3f} nm")
print(f"deposited thickness, theta=5: {theta_max * layer_nm:.3f} nm")
print(f"thickness read as flat film: {-atten_nm * math.log(S_random):.3f} nm")
print(f"Poisson rms roughness, theta=5: {math.sqrt(theta_max):.3f} layers")
print(f"Poisson rms roughness, theta=5: {math.sqrt(theta_max) * layer_nm:.3f} nm")
a_short = math.exp(-layer_nm / short_atten_nm)
print(f"shorter attenuation length = {short_atten_nm:.2f} nm")
print(f"  its transmission a = {a_short:.4f}")
print(f"  its S random, theta=5: {random_signal(theta_max, a_short):.4f}")
print(f"  its S flat, theta=5: {flat_signal(theta_max, a_short):.4f}")
print("neglected effects at theta=5:")
print(f"funnelling: rms roughness = {math.sqrt(funnel_var):.3f} layers")
print(f"funnelling: S = {funnel_signal:.4f}")
print(f"oblique angle = {angle_deg:.0f} deg, column width = {column_nm:.3f} nm")
print(f"oblique: transmission per layer = {a_oblique:.4f}")
print(f"oblique: S by column formula = {oblique_column:.4f}")
print(f"oblique: S by traced rays = {oblique_traced:.3f}")
print(f"oblique: S independent-level bound = {oblique_bound:.4f}")
print(f"oblique: S flat film = {flat_signal(theta_max, a_oblique):.4f}")
print(f"primary attenuation length = {primary_atten_nm:.1f} nm")
print(f"primary loss, upper estimate: S = {primary_signal:.4f}")
print(f"hop barrier = {barrier_eV:.2f} eV, attempts = {attempt_per_s:.0e} 1/s")
print(f"time per layer = {layer_time_s:.0f} s")
print(f"isolated-atom hops per layer time at 100 K = {hops(100.0):.1e}")
print(f"isolated-atom hops per layer time at 300 K = {hops(300.0):.1e}")
print("OK")
```

Printed output:

```
layer spacing d = 0.143 nm
attenuation length = 0.80 nm
single-layer transmission a = 0.8363
loss per layer 1-a = 0.1637
-ln a = 0.1788
theta (layers), S random, S flat, bare fraction:
  0.5  0.9214  0.9182  0.6065
  1.0  0.8490  0.8363  0.3679
  2.0  0.7208  0.6994  0.1353
  3.0  0.6120  0.5849  0.0498
  4.0  0.5196  0.4892  0.0183
  5.0  0.4411  0.4091  0.0067
simulated S, 10^6 columns, theta=5: 0.4411
enumerated S, 3 columns, 5 atoms: 0.755381
ln(S random/S flat), theta=5: 0.0753
leading estimate theta(1-a)^2/2: 0.0670
apparent attenuation length = 0.874 nm
deposited thickness, theta=5: 0.715 nm
thickness read as flat film: 0.655 nm
Poisson rms roughness, theta=5: 2.236 layers
Poisson rms roughness, theta=5: 0.320 nm
shorter attenuation length = 0.40 nm
  its transmission a = 0.6994
  its S random, theta=5: 0.2225
  its S flat, theta=5: 0.1674
neglected effects at theta=5:
funnelling: rms roughness = 0.646 layers
funnelling: S = 0.4119
oblique angle = 42 deg, column width = 0.287 nm
oblique: transmission per layer = 0.7862
oblique: S by column formula = 0.3434
oblique: S by traced rays = 0.320
oblique: S independent-level bound = 0.3113
oblique: S flat film = 0.3004
primary attenuation length = 3.5 nm
primary loss, upper estimate: S = 0.3731
hop barrier = 0.45 eV, attempts = 1e+13 1/s
time per layer = 60 s
isolated-atom hops per layer time at 100 K = 1.3e-08
isolated-atom hops per layer time at 300 K = 1.7e+07
OK
```
